**Gap error of repeated dielectric slabs in GW without Coulomb truncation**

The program evaluates the change δW in the screened interaction at a charge when a slab of thickness d and dielectric constant ε is repeated with period L; its average over the band-edge states is the electrostatic estimate of the gap error. It asserts that the reflection formulas agree with a finite-difference solution of Poisson's equation, and that the GW self-energy shift of a model chain, taken at the unshifted band energies, approaches the electrostatic estimate for a smooth polarization mode. It also asserts the envelope average, the scaling at fixed d/L, the long-wave and closed-vacuum limits, the 1/L² law at fixed thickness, and the logarithmic law for strong screening. Further assertions cover the deepening dip of the local exponent as ε grows, and the error from using a single out-of-plane momentum. For ε = 12 and d = 20 bohr, the output gives a gap error of −5.59 mHa (−0.152 eV) at L = 40 bohr. The local exponent is near 1 between 40 and 80 bohr and rises to 1.75 at 1000 bohr, so the apparent 1/L law is a crossover. With a single out-of-plane momentum and the in-plane cutoff q0 = 0.01 bohr⁻¹ used here, the sampling error partly cancels the image error and can make the gap look converged; the cancellation depends on q0.

## Program and output

```python
"""Gap error of repeated dielectric slabs in GW without Coulomb truncation.

Result under test: repeating the slab changes the gap, in the electrostatic
estimate, by the mean of
  dW(z) = (1/eps) * integral_0^inf dq [F(R_stack) - F(R_single)],
which is 1/L times a function of d/L, and at fixed thickness falls as 1/L^2
once L is much larger than both d and eps*d.
Symbols (Hartree atomic units): eps = slab dielectric constant, d = thickness,
L = period, L-d = vacuum, q = in-plane wave number, R = reflection coefficient
seen from inside a slab, F = screening factor multiplying 2*pi/(eps*q).
A separate error, from using one out-of-plane momentum only, is also tested.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.linalg import solveh_banded

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def contrast(eps):
    return (eps - 1) / (eps + 1)


def profile_factor(q, d, where):
    """exp(-qd)*cosh(2qz) at z=where, or its mean over (2/d)cos^2(pi z/d)."""
    if where == "state":
        return -np.expm1(-2*q*d) / (2*q*d) * np.pi**2 / (np.pi**2 + (q*d)**2)
    return 0.5 * (np.exp(-q*(d - 2*where)) + np.exp(-q*(d + 2*where)))


def screening_factor(refl, q, d, where):
    y = np.exp(-2*q*d)
    return (1 + 2*refl*profile_factor(q, d, where) + refl**2*y) / (1 - refl**2*y)


def stack_reflection(q, eps, d, L):
    r = contrast(eps)
    one_minus_x = -np.expm1(-2*q*(L - d))
    one_minus_y = -np.expm1(-2*q*d)
    c = r * one_minus_x
    b = -np.expm1(-2*q*L) + r**2 * (one_minus_x - one_minus_y)
    return 2*c / (b + np.sqrt(b**2 - 4*c**2*np.exp(-2*q*d)))


def periodic_reflection(q, eps, d, L):
    """Equal charges at all slab centres: no normal field at mid-vacuum."""
    r, mirror = contrast(eps), np.exp(-q*(L - d))
    return (r + mirror) / (1 + r*mirror)


def image_shift(eps, d, L, where="state"):
    t = np.linspace(np.log(1e-9/(L + eps*d)), np.log(40/(L - d)), 8001)
    q = np.exp(t)
    diff = (screening_factor(stack_reflection(q, eps, d, L), q, d, where)
            - screening_factor(contrast(eps), q, d, where)) / eps
    return simpson(diff*q, x=t)


def single_momentum_error(eps, d, L, q_cut):
    t = np.linspace(np.log(q_cut), np.log(60/L + 2*q_cut), 8001)
    q = np.exp(t)
    diff = (screening_factor(periodic_reflection(q, eps, d, L), q, d, 0.0)
            - screening_factor(stack_reflection(q, eps, d, L), q, d, 0.0)) / eps
    return simpson(diff*q, x=t)


def local_exponent(eps, d, L, where="state"):
    up, down = L*1.005, L/1.005
    return -np.log(image_shift(eps, d, up, where)
                   / image_shift(eps, d, down, where)) / np.log(up/down)


def poisson_grid(q, eps, d, L, z0, stack, all_cells=False):
    """Finite-difference potential at a unit source in a long row of cells."""
    h, half = d/200, 30*L
    segments = int(round(2*half/h))
    mid = (np.arange(segments) + 0.5)*h - half
    inside = ((mid + d/2) % L < d) if stack else (np.abs(mid) < d/2)
    e = np.where(inside, eps, 1.0)
    total = e[:-1] + e[1:]
    bands = np.zeros((2, segments - 1))
    bands[1] = total/h + q**2*h*total/2
    bands[0, 1:] = -e[1:-1]/h
    rhs = np.zeros(segments - 1)
    cells = range(-29, 30) if all_cells else [0]
    for n in cells:
        rhs[int(round((z0 + n*L + half)/h)) - 1] = 4*np.pi
    return solveh_banded(bands, rhs)[int(round((z0 + half)/h)) - 1]


def chain_gap_ratio(cells):
    """Self-energy difference across the gap, at unshifted levels, from one
    smooth polarization mode / electrostatic estimate."""
    n = 2*cells
    ham = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        ham[i, j] = ham[j, i] = -1.0 if i % 2 == 0 else -0.6
    energy, orb = np.linalg.eigh(ham)
    omega = 0.5
    g = np.cos(2*np.pi*(np.arange(n)//2)/cells)
    coupling = orb.T @ (g[:, None]*orb)
    side = np.where(np.arange(n) < cells, 1.0, -1.0)
    sigma = [np.sum(coupling[s]**2/(energy[s] - energy + side*omega))
             for s in (cells - 1, cells)]
    delta_w = -2*g**2/omega
    estimate = 0.5*sum(np.sum(orb[:, s]**2*delta_w) for s in (cells - 1, cells))
    return (sigma[1] - sigma[0])/estimate


# Self-energy shift reduces to half the change of W, if that change is smooth.
ratio_long, ratio_short = chain_gap_ratio(200), chain_gap_ratio(20)
assert abs(ratio_long - 1) < 0.01
assert abs(ratio_short - 1) > 5*abs(ratio_long - 1)

# Reflection formulas against direct solution of Poisson's equation.
worst_stack = worst_periodic = 0.0
for q in (0.3, 0.8, 2.0):
    for z0 in (0.0, 0.25):
        grid = (poisson_grid(q, 12, 1.0, 2.5, z0, True)
                - poisson_grid(q, 12, 1.0, 2.5, z0, False))
        formula = 2*np.pi/(12*q)*(
            screening_factor(stack_reflection(q, 12, 1.0, 2.5), q, 1.0, z0)
            - screening_factor(contrast(12), q, 1.0, z0))
        worst_stack = max(worst_stack, abs(grid/formula - 1))
    grid = poisson_grid(q, 12, 1.0, 2.5, 0.0, True, all_cells=True)
    formula = 2*np.pi/(12*q)*screening_factor(
        periodic_reflection(q, 12, 1.0, 2.5), q, 1.0, 0.0)
    worst_periodic = max(worst_periodic, abs(grid/formula - 1))
assert worst_stack < 1e-3 and worst_periodic < 1e-3

# Envelope average against explicit quadrature over the slab.
eps, d = 12.0, 20.0
nodes, weights = np.polynomial.legendre.leggauss(32)
z = nodes*d/2
explicit = sum(w*np.cos(np.pi*s/d)**2*image_shift(eps, d, 40.0, s)
               for w, s in zip(weights, z))
assert abs(explicit/image_shift(eps, d, 40.0) - 1) < 1e-5

# Scaling and limits of the correction.
assert abs(2*image_shift(eps, 2*d, 80.0)/image_shift(eps, d, 40.0) - 1) < 1e-6
eps_par = 1 + (eps - 1)*d/40
eps_perp = 1/(1 - (1 - 1/eps)*d/40)
q_small = 1e-7
low_q = screening_factor(stack_reflection(q_small, eps, d, 40.0),
                         q_small, d, 0.0)/eps
assert abs(low_q*np.sqrt(eps_par*eps_perp) - 1) < 1e-4
closed = -2/eps*np.log((eps + 1)/2)
assert abs(image_shift(eps, 1.0, 1 + 1e-7, 0.0)/closed - 1) < 1e-4


def far_law(eps, d, L):
    return -np.pi**2/24*(eps - 1/eps)*d/L**2


far_ratio = image_shift(eps, 1.0, 20000.0)/far_law(eps, 1.0, 20000.0)
far_exponent = local_exponent(eps, 1.0, 20000.0)
assert abs(far_ratio - 1) < 0.01 and abs(far_exponent - 2) < 0.01
eps_big, L_mid = 1e7, 300.0
r0_big = (eps_big - 1/eps_big)/2
log_ratio = (image_shift(eps_big, 1.0, L_mid, 0.0)
             / (-np.log(r0_big/(2*L_mid))/(2*r0_big)))
assert abs(log_ratio - 1) < 0.01

# The dip of the apparent power deepens with the dielectric constant.
periods = np.geomspace(1.2, 50, 50)
dips = []
for value in (3.0, 6.0, 12.0, 100.0):
    powers = [local_exponent(value, 1.0, p) for p in periods]
    k = int(np.argmin(powers))
    dips.append((value, powers[k], periods[k]))
assert all(a[1] > b[1] for a, b in zip(dips, dips[1:]))
assert dips[-1][1] < 1

# One out-of-plane momentum: bare limit and logarithmic growth.
bare = -2/40*np.log(-np.expm1(-0.01*40))
assert abs(single_momentum_error(1.0, d, 40.0, 0.01)/bare - 1) < 1e-5
q_tiny = 1e-6
growth = (single_momentum_error(eps, d, 40.0, q_tiny/2)
          - single_momentum_error(eps, d, 40.0, q_tiny))
log_growth = 2*np.log(2)/(40*eps_par)
assert abs(growth/log_growth - 1) < 1e-3

print(f"Model film: eps = {eps:.0f}, thickness d = {d:.0f} bohr")
print(f"Interface reflection r = {contrast(eps):.5f}")
print(f"Screening length r0 = {(eps - 1/eps)*d/2:.2f} bohr")
print(f"L = 40 bohr: eps_parallel = {eps_par:.4f}, eps_normal = {eps_perp:.4f}")
print(f"L = 40 bohr: small-q factor F/eps = {low_q:.5f}")
q_demo = 1/40
R_demo = stack_reflection(q_demo, eps, d, 40.0)
F_demo = screening_factor(R_demo, q_demo, d, "state")
F_iso = screening_factor(contrast(eps), q_demo, d, "state")
print(f"L = 40 bohr, q = {q_demo:.3f} 1/bohr: R_stack = {R_demo:.5f}")
print(f"  F_stack = {F_demo:.4f}, F_single = {F_iso:.4f} (state average)")
print("Gap error (repeated minus isolated), converged momentum integral:")
errors = {}
for L in (30.0, 40.0, 60.0, 80.0, 120.0, 240.0, 1000.0):
    errors[L] = image_shift(eps, d, L)
    print(f"  L={L:5.0f} bohr: {1e3*errors[L]:9.4f} mHa, local exponent "
          f"{local_exponent(eps, d, L):.3f}, 1/L^2 law "
          f"{1e3*far_law(eps, d, L):9.4f} mHa")
print(f"Correction to add at L = 40 bohr: {-1e3*errors[40.0]:.4f} mHa"
      f" = {-HARTREE_EV*errors[40.0]:.4f} eV")
print("Error left by a straight line in 1/L through two periods:")
for a, b in ((40.0, 60.0), (60.0, 80.0), (120.0, 240.0)):
    left = (b*errors[b] - a*errors[a])/(b - a)
    print(f"  L = {a:.0f} and {b:.0f} bohr: {1e3*left:.4f} mHa")
print("Smallest local exponent for L/d from 1.2 to 50:")
for value, power, place in dips:
    print(f"  eps = {value:.0f}: {power:.3f} near L/d = {place:.2f}")
print("Single-momentum gap error, state at slab centre, q0 = 0.01 1/bohr:")
for L in (40.0, 80.0, 160.0):
    extra = single_momentum_error(eps, d, L, 0.01)
    image = image_shift(eps, d, L, 0.0)
    print(f"  L = {L:.0f} bohr: sampling {1e3*extra:.4f} mHa, "
          f"image {1e3*image:.4f} mHa, sum {1e3*(extra + image):.4f} mHa")
print(f"Chain test, GW/electrostatic: 200 cells {ratio_long:.5f},"
      f" 20 cells {ratio_short:.5f}")
print(f"Largest relative deviation from Poisson grid: stack {worst_stack:.1e},"
      f" periodic {worst_periodic:.1e}")
print(f"Far limit L/d = 20000: ratio {far_ratio:.5f}, exponent {far_exponent:.5f}")
print(f"Strong-screening log law (eps = 1e7, L/d = 300): ratio {log_ratio:.5f}")
print(f"Log growth on halving q0: ratio {growth/log_growth:.6f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Model film: eps = 12, thickness d = 20 bohr
Interface reflection r = 0.84615
Screening length r0 = 119.17 bohr
L = 40 bohr: eps_parallel = 6.5000, eps_normal = 1.8462
L = 40 bohr: small-q factor F/eps = 0.28868
L = 40 bohr, q = 0.025 1/bohr: R_stack = 0.74484
  F_stack = 2.6668, F_single = 3.1315 (state average)
Gap error (repeated minus isolated), converged momentum integral:
  L=   30 bohr:   -7.7365 mHa, local exponent 1.223, 1/L^2 law -108.9007 mHa
  L=   40 bohr:   -5.5919 mHa, local exponent 1.069, 1/L^2 law  -61.2567 mHa
  L=   60 bohr:   -3.6565 mHa, local exponent 1.047, 1/L^2 law  -27.2252 mHa
  L=   80 bohr:   -2.6925 mHa, local exponent 1.085, 1/L^2 law  -15.3142 mHa
  L=  120 bohr:   -1.7043 mHa, local exponent 1.176, 1/L^2 law   -6.8063 mHa
  L=  240 bohr:   -0.7048 mHa, local exponent 1.377, 1/L^2 law   -1.7016 mHa
  L= 1000 bohr:   -0.0740 mHa, local exponent 1.752, 1/L^2 law   -0.0980 mHa
Correction to add at L = 40 bohr: 5.5919 mHa = 0.1522 eV
Error left by a straight line in 1/L through two periods:
  L = 40 and 60 bohr: 0.2142 mHa
  L = 60 and 80 bohr: 0.1997 mHa
  L = 120 and 240 bohr: 0.2948 mHa
Smallest local exponent for L/d from 1.2 to 50:
  eps = 3: 1.630 near L/d = 2.57
  eps = 6: 1.315 near L/d = 2.38
  eps = 12: 1.042 near L/d = 2.57
  eps = 100: 0.526 near L/d = 3.48
Single-momentum gap error, state at slab centre, q0 = 0.01 1/bohr:
  L = 40 bohr: sampling 4.7277 mHa, image -5.5736 mHa, sum -0.8459 mHa
  L = 80 bohr: sampling 1.8153 mHa, image -2.6904 mHa, sum -0.8751 mHa
  L = 160 bohr: sampling 0.4638 mHa, image -1.2013 mHa, sum -0.7375 mHa
Chain test, GW/electrostatic: 200 cells 0.99776, 20 cells 0.82970
Largest relative deviation from Poisson grid: stack 2.3e-05, periodic 1.0e-05
Far limit L/d = 20000: ratio 0.99920, exponent 1.99920
Strong-screening log law (eps = 1e7, L/d = 300): ratio 1.00040
Log growth on halving q0: ratio 0.999973
ALL CHECKS PASSED
```
